# Hartree-Fock electron affinities of C, O and F and opposite-spin pairs: a program that tests the result

```python
# Result under test: restricted Hartree-Fock Delta-SCF electron affinities
#   A = E(neutral) - E(anion)
# are about 0.55, -0.54, 1.36 eV for C, O, F. Their shortfalls against the
# supplied affinities 1.26, 1.46, 3.40 eV follow the ordering of the number of
# new opposite-spin pairs, but are not proportional to it.
# Symbols: Z nuclear charge; n_up, n_down numbers of 2p electrons of each spin;
# "gain" = (neutral value) - (anion value) of an energy, positive if it
# favours the anion. Energies in hartree unless converted to eV.
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.special import gamma
from scipy.interpolate import CubicSpline
from scipy.constants import physical_constants
from pyscf import gto, scf, cc, ao2mo

EV = physical_constants["Hartree energy in eV"][0]
ATOMS = {"C": (6, (2, 0), (3, 0)),
         "O": (8, (3, 1), (3, 2)),
         "F": (9, (3, 2), (3, 3))}
CLAIMED = {"C": 0.55, "O": -0.54, "F": 1.36}     # values to be tested, eV
SUPPLIED = {"C": 1.26, "O": 1.46, "F": 3.40}     # data of the exercise, eV

# ---- Pair probabilities of a determinant, from the full wavefunction ----
rng = np.random.default_rng(3)
sites = 4
up_orbitals = np.linalg.qr(rng.normal(size=(sites, 2)))[0].T
down_orbital = np.linalg.qr(rng.normal(size=(sites, 1)))[0].T
spin_orbitals = np.zeros((3, 2 * sites))
spin_orbitals[:2, :sites] = up_orbitals
spin_orbitals[2:, sites:] = down_orbital
wavefunction = np.zeros((2 * sites,) * 3)
for perm in itertools.permutations(range(3)):
    sign = round(np.linalg.det(np.eye(3)[list(perm)]))
    wavefunction += sign * np.einsum("i,j,k->ijk", *spin_orbitals[list(perm)])
wavefunction /= np.sqrt(6)
pair_density = 6 * np.sum(wavefunction**2, axis=2)
density = 3 * np.sum(wavefunction**2, axis=(1, 2))
assert np.allclose(pair_density[:sites, sites:],
                   np.outer(density[:sites], density[sites:]), atol=1e-12)
assert np.allclose(np.diag(pair_density), 0, atol=1e-12)
assert not np.allclose(pair_density[:sites, :sites],
                       np.outer(density[:sites], density[:sites]), atol=1e-3)

# ---- Restricted atomic Hartree-Fock with one radial function per shell ----
RADIAL_BASIS = gto.expand_etbs([(0, 20, 0.03, 2.2), (1, 14, 0.02, 2.2)])
unit_charge = gto.M(atom="H", basis={"H": RADIAL_BASIS}, spin=1, verbose=0)
labels = unit_charge.ao_labels(fmt=None)
s_index = np.array([i for i, lab in enumerate(labels) if "s" in lab[2]])
p_index = [np.array([i for i, lab in enumerate(labels)
                     if "p" in lab[2] and lab[3] == axis]) for axis in "xyz"]
overlap = unit_charge.intor("int1e_ovlp")
kinetic = unit_charge.intor("int1e_kin")
attraction = unit_charge.intor("int1e_nuc")
repulsion = unit_charge.intor("int2e", aosym="s8")
s_block = np.ix_(s_index, s_index)
p_blocks = [np.ix_(idx, idx) for idx in p_index]
overlap_s, overlap_p = overlap[s_block], overlap[p_blocks[0]]


def shell_orbitals(fock_s, fock_p):
    return eigh(fock_s, overlap_s)[1][:, :2], eigh(fock_p, overlap_p)[1][:, :1]


def restricted_atom(charge, n_spin, guess=None):
    """Total energy, virial ratio -V/T and radial orbital coefficients."""
    core = kinetic + charge * attraction
    if guess is None:
        start = kinetic + (charge - 2) * attraction
        guess = shell_orbitals(start[s_block], start[p_blocks[0]])
    dens_s, dens_p = [c @ c.T for c in guess]
    for _ in range(300):
        dm = np.zeros((2,) + overlap.shape)
        for spin in range(2):
            dm[spin][s_block] = dens_s
            for m in range(n_spin[spin]):
                dm[spin][p_blocks[m]] = dens_p
        vj, vk = scf.hf.dot_eri_dm(repulsion, dm, hermi=1)
        fock = core + vj[0] + vj[1] - vk
        energy = 0.5 * np.einsum("sij,sji->", core + fock, dm)
        fock_s = 0.5 * (fock[0] + fock[1])[s_block]
        fock_p = sum(fock[spin][p_blocks[m]] for spin in range(2)
                     for m in range(n_spin[spin])) / sum(n_spin)
        orbitals = shell_orbitals(fock_s, fock_p)
        new_s, new_p = [c @ c.T for c in orbitals]
        # change measured as the number of misplaced electrons
        change = (abs(2 - np.trace(new_s @ overlap_s @ dens_s @ overlap_s))
                  + abs(1 - np.trace(new_p @ overlap_p @ dens_p @ overlap_p)))
        if change < 1e-10:
            t = np.einsum("ij,sji->", kinetic, dm)
            return energy, -(energy - t) / t, orbitals
        dens_s = 0.4 * dens_s + 0.6 * new_s
        dens_p = 0.4 * dens_p + 0.6 * new_p
    raise RuntimeError("restricted atomic SCF did not converge")


# ---- Independent energy: radial quadrature and Slater integrals ----
log_r = np.linspace(-14.0, 4.2, 3000)
r = np.exp(log_r)
PRIMITIVE_EXPONENTS = [
    np.array([unit_charge.bas_exp(b)[0] for b in range(unit_charge.nbas)
              if unit_charge.bas_angular(b) == l]) for l in range(2)]


def primitive_table(l):
    """Normalised u = r R and the product r dR/dr, which is 0 at the nucleus."""
    a = PRIMITIVE_EXPONENTS[l]
    norm = np.sqrt(2 * (2 * a)**(l + 1.5) / gamma(l + 1.5))
    x = r[:, None]
    envelope = norm * np.exp(-a * x**2)
    return envelope * x**(l + 1), envelope * (l * x**l - 2 * a * x**(l + 2))


TABLES = [primitive_table(0), primitive_table(1)]
# coefficient of the Slater integral F2(2p,2p) in the ground term of 2p^n
F2_COEFFICIENT = {2: -1 / 5, 3: -3 / 5, 4: -3 / 5, 5: -4 / 5, 6: -6 / 5}


def running_integral(f):
    return CubicSpline(log_r, f * r).antiderivative()(log_r)


def slater_integral(k, f, g):
    inner_g = running_integral(g * r**k)
    inner_f = running_integral(f * r**k)
    return running_integral((f * inner_g + g * inner_f) / r**(k + 1))[-1]


def quadrature_energy(charge, n, orbitals):
    cs, cp = orbitals
    shells = [(0, cs[:, 0]), (0, cs[:, 1]), (1, cp[:, 0])]
    u = [TABLES[l][0] @ c for l, c in shells]
    slope = [TABLES[l][1] @ c for l, c in shells]
    # kinetic energy = half the integral of (r dR/dr)^2 + l(l+1) R^2
    one = [running_integral(0.5 * slope[i]**2
                            + 0.5 * l * (l + 1) * (u[i] / r)**2
                            - charge * u[i]**2 / r)[-1]
           for i, (l, _) in enumerate(shells)]
    d = [v * v for v in u]
    total = 2 * one[0] + 2 * one[1] + n * one[2]
    total += slater_integral(0, d[0], d[0]) + slater_integral(0, d[1], d[1])
    total += 4 * slater_integral(0, d[0], d[1])
    total -= 2 * slater_integral(0, u[0] * u[1], u[0] * u[1])
    for i in range(2):
        total += n * (2 * slater_integral(0, d[i], d[2])
                      - slater_integral(1, u[i] * u[2], u[i] * u[2]) / 3)
    total += n * (n - 1) / 2 * slater_integral(0, d[2], d[2])
    return total + F2_COEFFICIENT[n] * slater_integral(2, d[2], d[2])


def check_solution(charge, n, energy, orbitals):
    """Compare energies; mixing in another function must raise the energy."""
    base = quadrature_energy(charge, n, orbitals)
    assert abs(base - energy) < 2e-6
    angle = 0.003
    for shell, metric in ((0, overlap_s), (1, overlap_p)):
        occupied = orbitals[shell]
        trial = np.zeros(len(metric))
        trial[np.argmin(abs(np.log(PRIMITIVE_EXPONENTS[shell])))] = 1.0
        trial -= occupied @ (occupied.T @ metric @ trial)
        trial /= np.sqrt(trial @ metric @ trial)
        varied = []
        for theta in (angle, -angle):
            changed = [c.copy() for c in orbitals]
            changed[shell][:, -1] = (np.cos(theta) * occupied[:, -1]
                                     + np.sin(theta) * trial)
            varied.append(quadrature_energy(charge, n, changed))
        assert min(varied) > base
        assert abs(varied[0] - varied[1]) / (2 * angle) < 1e-3
    return abs(base - energy)


hf_affinity, shortfall, differences = {}, {}, []
print("Restricted Hartree-Fock, even-tempered s,p basis")
for symbol, (z, neutral, anion) in ATOMS.items():
    e0, virial0, shells0 = restricted_atom(z, neutral)
    e1, virial1, shells1 = restricted_atom(z, anion, shells0)
    assert abs(virial0 - 2) < 2e-4 and abs(virial1 - 2) < 2e-4
    differences.append(check_solution(z, sum(neutral), e0, shells0))
    differences.append(check_solution(z, sum(anion), e1, shells1))
    hf_affinity[symbol] = (e0 - e1) * EV
    shortfall[symbol] = SUPPLIED[symbol] - hf_affinity[symbol]
    # tolerance: rounding of the claimed value plus residual basis error
    assert abs(hf_affinity[symbol] - CLAIMED[symbol]) < 0.01
    print(f"{symbol}: E neutral {e0:.5f}, E anion {e1:.5f} hartree")
    print(f"{symbol}: virial ratios {virial0:.5f}, {virial1:.5f}")
    print(f"{symbol}: HF affinity {hf_affinity[symbol]:.3f} eV, supplied "
          f"{SUPPLIED[symbol]:.2f} eV, shortfall {shortfall[symbol]:.3f} eV")
print(f"Largest difference from radial quadrature {max(differences):.1e} "
      "hartree")


# ---- Count pairs by listing the occupied valence spin orbitals ----
def count_pairs(n_spin, include_2s, opposite):
    electrons = [("p", m, s) for s in range(2) for m in range(n_spin[s])]
    if include_2s:
        electrons += [("s", 0, 0), ("s", 0, 1)]
    return sum((a[2] != b[2]) == opposite
               for a, b in itertools.combinations(electrons, 2))


new_pairs = {}
print("New pairs made by the added electron")
for symbol, (_, neutral, anion) in ATOMS.items():
    pp, valence, parallel = [
        count_pairs(anion, *kind) - count_pairs(neutral, *kind)
        for kind in ((False, True), (True, True), (True, False))]
    new_pairs[symbol] = valence
    print(f"{symbol}: opposite-spin 2p-2p {pp}, opposite-spin valence "
          f"{valence}, parallel valence {parallel}")
    print(f"{symbol}: shortfall per new opposite-spin valence pair "
          f"{shortfall[symbol] / valence:.3f} eV")
ratio = shortfall["O"] / shortfall["C"]
print(f"Shortfall ratio O/C {ratio:.2f}, pair-count ratio "
      f"{new_pairs['O'] / new_pairs['C']:.2f}")
assert abs(shortfall["O"] - shortfall["F"]) < 0.1
assert min(shortfall["O"], shortfall["F"]) > 2 * shortfall["C"] > 0
assert ratio < 0.85 * new_pairs["O"] / new_pairs["C"]


# ---- Coupled-cluster correlation energy resolved by spin and shell ----
def unrestricted_atom(symbol, charge, n_spin):
    """UHF with the occupied p orbitals fixed by symmetry."""
    mol = gto.M(atom=symbol, basis="aug-cc-pvtz", charge=charge,
                spin=n_spin[0] - n_spin[1], symmetry="D2h", verbose=0)
    mf = scf.UHF(mol)
    mf.irrep_nelec = {"Ag": (2, 2)}
    for m, irrep in enumerate(("B3u", "B2u", "B1u")):
        mf.irrep_nelec[irrep] = (int(m < n_spin[0]), int(m < n_spin[1]))
    mf.conv_tol = 1e-10
    mf.max_cycle = 150
    mf.kernel()
    if not mf.converged:      # restart with a level shift against oscillation
        mf.level_shift = 0.3
        mf.kernel(mf.make_rdm1())
    assert mf.converged
    return mf


def correlated_parts(symbol, charge, n_spin):
    mf = unrestricted_atom(symbol, charge, n_spin)
    solver = cc.UCCSD(mf, frozen=1)
    solver.conv_tol, solver.conv_tol_normt = 1e-8, 1e-6
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    triples = solver.ccsd_t()
    occ = [mf.mo_coeff[s][:, mf.mo_occ[s] > 0][:, 1:] for s in range(2)]
    vir = [mf.mo_coeff[s][:, mf.mo_occ[s] == 0] for s in range(2)]

    def ovov(s, t):
        orbitals = (occ[s], vir[s], occ[t], vir[t])
        shape = [c.shape[1] for c in orbitals]
        return ao2mo.general(mf._eri, orbitals, compact=False).reshape(shape)

    t1, (t_aa, t_ab, t_bb) = solver.t1, solver.t2
    tau = t_ab + np.einsum("ia,jb->ijab", t1[0], t1[1])
    pair = np.einsum("ijab,iajb->ij", tau, ovov(0, 1))
    parallel = 0.0
    for s, t2 in ((0, t_aa), (1, t_bb)):
        product = np.einsum("ia,jb->ijab", t1[s], t1[s])
        tau = t2 + product - product.transpose(0, 1, 3, 2)
        parallel += 0.5 * np.einsum("ijab,iajb->", tau, ovov(s, s))
    assert abs(pair.sum() + parallel - solver.e_corr) < 1e-6
    match = abs(occ[0].T @ mf.get_ovlp() @ occ[1]) > 0.5
    pp, same = pair[1:, 1:], match[1:, 1:]
    assert same.sum() == n_spin[1]
    return np.array([mf.e_tot, pair.sum(), parallel, triples, pair[0, 0],
                     pair[0, 1:].sum() + pair[1:, 0].sum(),
                     pp[same].sum(), pp[~same].sum()])


print("UHF-based frozen-core CCSD(T), aug-cc-pVTZ; gains in eV")
opposite_gain = {}
for symbol, (_, neutral, anion) in ATOMS.items():
    gain = EV * (correlated_parts(symbol, 0, neutral)
                 - correlated_parts(symbol, -1, anion))
    uhf, opposite, parallel, triples, ss, sp, pp_same, pp_diff = gain
    total_gain = opposite + parallel + triples
    opposite_gain[symbol] = opposite
    affinity = uhf + total_gain
    # allowance for the finite basis and the omitted physical effects
    assert abs(affinity - SUPPLIED[symbol]) < 0.25
    if symbol == "C":
        assert ss < 0
    else:
        assert opposite > parallel
        assert pp_same + pp_diff > 0.5 * total_gain
    print(f"{symbol}: UHF affinity {uhf:.3f} eV, CCSD(T) affinity "
          f"{affinity:.3f} eV")
    print(f"{symbol}: correlation gain {total_gain:.3f} eV = opposite "
          f"{opposite:.3f} + parallel {parallel:.3f} + triples {triples:.3f}")
    print(f"{symbol}: opposite-spin parts 2s-2s {ss:.3f}, 2s-2p {sp:.3f} eV")
    print(f"{symbol}: opposite-spin 2p-2p same orbital {pp_same:.3f}, "
          f"different orbitals {pp_diff:.3f} eV")
    print(f"{symbol}: 2p-2p opposite-spin share of correlation gain "
          f"{100 * (pp_same + pp_diff) / total_gain:.0f} percent")
assert min(opposite_gain["O"], opposite_gain["F"]) > opposite_gain["C"]

print("done: every assertion held")
```

Printed output:

```
Restricted Hartree-Fock, even-tempered s,p basis
C: E neutral -37.68861, E anion -37.70883 hartree
C: virial ratios 2.00000, 2.00000
C: HF affinity 0.550 eV, supplied 1.26 eV, shortfall 0.710 eV
O: E neutral -74.80935, E anion -74.78970 hartree
O: virial ratios 2.00000, 2.00000
O: HF affinity -0.535 eV, supplied 1.46 eV, shortfall 1.995 eV
F: E neutral -99.40926, E anion -99.45936 hartree
F: virial ratios 2.00000, 2.00000
F: HF affinity 1.363 eV, supplied 3.40 eV, shortfall 2.037 eV
Largest difference from radial quadrature 1.7e-08 hartree
New pairs made by the added electron
C: opposite-spin 2p-2p 0, opposite-spin valence 1, parallel valence 3
C: shortfall per new opposite-spin valence pair 0.710 eV
O: opposite-spin 2p-2p 3, opposite-spin valence 4, parallel valence 2
O: shortfall per new opposite-spin valence pair 0.499 eV
F: opposite-spin 2p-2p 3, opposite-spin valence 4, parallel valence 3
F: shortfall per new opposite-spin valence pair 0.509 eV
Shortfall ratio O/C 2.81, pair-count ratio 4.00
UHF-based frozen-core CCSD(T), aug-cc-pVTZ; gains in eV
C: UHF affinity 0.453 eV, CCSD(T) affinity 1.218 eV
C: correlation gain 0.766 eV = opposite 0.127 + parallel 0.569 + triples 0.070
C: opposite-spin parts 2s-2s -0.295, 2s-2p 0.422 eV
C: opposite-spin 2p-2p same orbital 0.000, different orbitals 0.000 eV
C: 2p-2p opposite-spin share of correlation gain 0 percent
O: UHF affinity -0.565 eV, CCSD(T) affinity 1.331 eV
O: correlation gain 1.896 eV = opposite 1.413 + parallel 0.337 + triples 0.147
O: opposite-spin parts 2s-2s 0.003, 2s-2p -0.003 eV
O: opposite-spin 2p-2p same orbital 0.701, different orbitals 0.712 eV
O: 2p-2p opposite-spin share of correlation gain 75 percent
F: UHF affinity 1.195 eV, CCSD(T) affinity 3.312 eV
F: correlation gain 2.117 eV = opposite 1.425 + parallel 0.532 + triples 0.160
F: opposite-spin parts 2s-2s -0.011, 2s-2p 0.033 eV
F: opposite-spin 2p-2p same orbital 0.694, different orbitals 0.708 eV
F: 2p-2p opposite-spin share of correlation gain 66 percent
done: every assertion held
```
